**Loss of bond energy through quenched spin-orbit coupling in TlH and HI**

The program examines the result $L=A-2g$ for the loss of bond energy at fixed bond length. Here $A$ is the spin-orbit stabilisation of the free atom ($\zeta$ for $p^1$, $\zeta/2$ for $p^5$), and $g$ is the shift of the bonding level in TlH or the antibonding level in HI. The operator $\mathbf l\cdot\mathbf s$ is built from Cartesian angular-momentum and Pauli matrices, and atoms and molecules are diagonalised in a basis of many-electron determinants. For 150 random parameter sets per molecule type, the program asserts that the directly computed loss agrees with the root equation for $g$, respects the two-level upper bound and has the sign given by the derived condition. It also asserts the free-atom levels, the quenching curve in a pure axial field, the fourth-order remainder of the series, and the leading-order factor of two between spin-orbit energy and net gain. With $\zeta=0.6$ eV and round bond parameters, the output shows a loss of 0.566 eV for TlH and 0.222 eV for HI, which is 94% and 74% of the atomic stabilisation. These numbers illustrate an independent-electron model and are not predicted bond energies. Their fractional order follows from the chosen bond parameters, which fix both the $\sigma$-$\pi$ gaps $\Delta$ (3.24 eV for TlH, 2.00 eV for HI) and the p weights $w$ (0.28 and 0.50), and should not be carried over to the real molecules, where the gaps are ordered the other way. Two-component Hartree–Fock theory gives a loss of roughly 65–75% of the atomic stabilisation for TlH and about 90% for HI.

## Verification by program

```python
# Result under test: quenching of p-shell spin-orbit coupling by a bond to H.
# Loss of bond energy  L = A - 2 g,  with g > 0 the root of
#   g [Delta + s zeta/2 + g - (1-w) zeta^2 / (2 (R+g))] = w zeta^2 / 2.
# zeta : spin-orbit constant in zeta l.s      A : atomic spin-orbit stabilisation
# s    : -1 for a p^1 atom (TlH), +1 for a p^5 atom (HI)
# Delta: distance of the pi level from the bonding (s=-1) or antibonding (s=+1)
#        sigma level;  w : p weight of that sigma orbital
# R    : bonding-antibonding gap;  d : H 1s energy above the p level (p level = 0)
# beta : coupling of H 1s and p sigma.  All energies in eV.
from itertools import combinations
import numpy as np
from scipy.optimize import brentq
from scipy import constants as const

# ---- one-electron operators; spatial order px, py, pz, H 1s, each with two spins
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
levi = np.zeros((3, 3, 3))
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    levi[i, j, k], levi[i, k, j] = 1, -1
l_dot_s = np.zeros((8, 8), complex)
for k in range(3):
    orbital = np.zeros((4, 4), complex)
    orbital[:3, :3] = -1j * levi[k]
    l_dot_s += np.kron(orbital, pauli[k] / 2)
pi_projector = np.kron(np.diag([1, 1, 0, 0]), np.eye(2))


def molecule_h(zeta, d, beta):
    spatial = np.zeros((4, 4))
    spatial[3, 3] = d
    spatial[2, 3] = spatial[3, 2] = beta
    return np.kron(spatial, np.eye(2)) + zeta * l_dot_s


def many_electron_matrix(h, n):
    """Matrix of a one-body operator between all n-electron determinants."""
    dets = list(combinations(range(len(h)), n))
    index = {det: i for i, det in enumerate(dets)}
    matrix = np.zeros((len(dets), len(dets)), complex)
    for col, det in enumerate(dets):
        for pos, q in enumerate(det):
            rest = det[:pos] + det[pos + 1:]
            for p in range(len(h)):
                if p in rest:
                    continue
                new = tuple(sorted(rest + (p,)))
                sign = (-1) ** (pos + new.index(p))
                matrix[index[new], col] += sign * h[p, q]
    return matrix


def ground(h, n):
    return np.linalg.eigvalsh(many_electron_matrix(h, n))[0]


def electrons_in_p(s):
    return 1 if s == -1 else 5


def atom_energy(zeta, s):
    return ground(zeta * l_dot_s[:6, :6], electrons_in_p(s))


def bond_energy(zeta, d, beta, s):
    separated = atom_energy(zeta, s) + d
    return separated - ground(molecule_h(zeta, d, beta), electrons_in_p(s) + 1)


def direct_loss(zeta, d, beta, s):
    return bond_energy(0.0, d, beta, s) - bond_energy(zeta, d, beta, s)


# ---- derived formulas
def atomic_gain(zeta, s):
    return zeta if s == -1 else zeta / 2


def bond_data(d, beta, s):
    gap = np.hypot(d, 2 * beta)
    return gap, (gap + s * d) / 2, (1 - s * d / gap) / 2


def two_level_gain(zeta, delta, w, s):
    x = delta + s * zeta / 2
    return (np.sqrt(x * x + 2 * w * zeta**2) - x) / 2


def root_gain(zeta, d, beta, s):
    gap, delta, w = bond_data(d, beta, s)

    def secular(g):
        remote = (1 - w) * zeta**2 / (2 * (gap + g))
        return g * (delta + s * zeta / 2 + g - remote) - w * zeta**2 / 2
    return brentq(secular, 0.0, 3 * zeta, xtol=1e-15, rtol=1e-14)


def series_loss(zeta, d, beta, s):
    _, delta, w = bond_data(d, beta, s)
    return (atomic_gain(zeta, s) - w * zeta**2 / delta
            + s * w * zeta**3 / (2 * delta**2))


def loss_condition(zeta, d, beta, s):
    gap, delta, w = bond_data(d, beta, s)
    a = atomic_gain(zeta, s)
    return (delta + s * zeta / 2 + a / 2
            > w * zeta**2 / a + (1 - w) * zeta**2 / (2 * gap + a))


def spin_orbit_budget(zeta, d, beta, s):
    """Net molecular gain, spin-orbit expectation value, promotion energy."""
    n = electrons_in_p(s) + 1
    h = molecule_h(zeta, d, beta)
    energy, vectors = np.linalg.eigh(many_electron_matrix(h, n))
    state = vectors[:, 0]
    so = many_electron_matrix(zeta * l_dot_s, n)
    expectation = np.vdot(state, so @ state).real
    change = energy[0] - ground(molecule_h(0.0, d, beta), n)
    return -change, expectation, change - expectation


# ---- tests: free atoms and the pure axial field
zeta0 = 0.6
p_levels = np.linalg.eigvalsh(zeta0 * l_dot_s[:6, :6])
assert np.allclose(p_levels, [-zeta0] * 2 + [zeta0 / 2] * 4, atol=1e-12)
for s in (-1, 1):
    assert abs(atom_energy(zeta0, s) + atomic_gain(zeta0, s)) < 1e-12


def field_gain(zeta, delta, s):
    """Spin-orbit stabilisation of a sigma electron (s=-1) or sigma hole (s=+1)."""
    h = zeta * l_dot_s[:6, :6] - s * delta * pi_projector[:6, :6]
    levels = np.linalg.eigvalsh(h)
    return -levels[0] if s == -1 else levels[-1]


for s in (-1, 1):
    curve = [field_gain(zeta0, x, s) for x in np.linspace(0, 8, 60)]
    formula = [two_level_gain(zeta0, x, 1.0, s) for x in np.linspace(0, 8, 60)]
    assert np.allclose(curve, formula, atol=1e-12)
    assert np.all(np.diff(curve) < 0)
    assert abs(field_gain(zeta0, 600.0, s) * 2 * 600.0 / zeta0**2 - 1) < 2e-3

# ---- tests: molecules with random parameters, including weak bonds
rng = np.random.default_rng(5)
signs_seen = {-1: set(), 1: set()}
for _ in range(150):
    zeta, d, beta = rng.uniform(0.2, 1.5), rng.uniform(-2, 2), -rng.uniform(0.05, 2)
    for s in (-1, 1):
        a = atomic_gain(zeta, s)
        gap, delta, w = bond_data(d, beta, s)
        loss = direct_loss(zeta, d, beta, s)
        bound = a - 2 * two_level_gain(zeta, delta, w, s)
        assert abs(loss - (a - 2 * root_gain(zeta, d, beta, s))) < 1e-10
        assert loss <= bound + 1e-10 and bound <= a + 1e-10
        assert (loss > 0) == bool(loss_condition(zeta, d, beta, s))
        signs_seen[s].add(bool(loss > 0))
assert all(len(seen) == 2 for seen in signs_seen.values())

# ---- tests: strong-field series and the factor of two in the energy budget
cases = {"TlH": (-1, -2.0, -2.0), "HI": (1, 0.0, -2.0)}
for s, d, beta in cases.values():
    errors = [direct_loss(z, d, beta, s) - series_loss(z, d, beta, s)
              for z in (0.04, 0.02)]
    assert abs(errors[0] / errors[1] - 16) < 1.5   # remainder of fourth order
    gain, expectation, promotion = spin_orbit_budget(0.02, d, beta, s)
    assert abs(-expectation / gain - 2) < 0.02
    assert abs(promotion / gain - 1) < 0.02

# ---- worked example
to_kj = const.e * const.N_A / 1000
print(f"spin-orbit constant zeta = {zeta0:.2f} eV (both atoms)")
print(f"free-atom level p1/2 = {p_levels[0]:.3f} eV, p3/2 = {p_levels[-1]:.3f} eV")
print("pure axial field: spin-orbit stabilisation")
for x in (0.0, 0.6, 1.2, 3.0, 6.0):
    print(f"  Delta = {x:.1f} eV: sigma electron {field_gain(zeta0, x, -1):.4f} eV,"
          f" sigma hole {field_gain(zeta0, x, 1):.4f} eV")
for name, (s, d, beta) in cases.items():
    gap, delta, w = bond_data(d, beta, s)
    loss = direct_loss(zeta0, d, beta, s)
    a = -atom_energy(zeta0, s)
    gain, expectation, promotion = spin_orbit_budget(zeta0, d, beta, s)
    _, spinors = np.linalg.eigh(molecule_h(zeta0, d, beta))
    pair = spinors[:, :2] if s == -1 else spinors[:, -2:]
    pi_weight = np.trace(pair.conj().T @ pi_projector @ pair).real / 2
    two_level = atomic_gain(zeta0, s) - 2 * two_level_gain(zeta0, delta, w, s)
    print(f"{name}: H 1s level d = {d:.1f} eV, coupling beta = {beta:.1f} eV")
    print(f"  gap R = {gap:.4f} eV, Delta = {delta:.4f} eV, p weight w = {w:.4f}")
    print(f"  atomic stabilisation A = {a:.4f} eV")
    print(f"  root g = {root_gain(zeta0, d, beta, s):.5f} eV")
    print(f"  molecular net gain 2g = {gain:.5f} eV")
    print(f"  spin-orbit expectation value = {expectation:.5f} eV")
    print(f"  sigma-pi promotion energy = {promotion:.5f} eV")
    print(f"  pi weight in the {'bonding' if s == -1 else 'antibonding'}"
          f" spinor = {pi_weight:.5f}")
    print(f"  loss of bond energy, exact = {loss:.5f} eV = {loss * to_kj:.2f} kJ/mol")
    print(f"  loss, two-level bound = {two_level:.5f} eV")
    print(f"  loss, third-order series = {series_loss(zeta0, d, beta, s):.5f} eV")
    print(f"  fraction of A lost = {loss / a:.4f}")
    for z in (0.3, 0.6, 1.2):
        print(f"  zeta = {z:.1f} eV: loss = {direct_loss(z, d, beta, s):.4f} eV")
print("done: every assertion held")
```

Output:

```
spin-orbit constant zeta = 0.60 eV (both atoms)
free-atom level p1/2 = -0.600 eV, p3/2 = 0.300 eV
pure axial field: spin-orbit stabilisation
  Delta = 0.0 eV: sigma electron 0.6000 eV, sigma hole 0.3000 eV
  Delta = 0.6 eV: sigma electron 0.3000 eV, sigma hole 0.1685 eV
  Delta = 1.2 eV: sigma electron 0.1685 eV, sigma hole 0.1117 eV
  Delta = 3.0 eV: sigma electron 0.0651 eV, sigma hole 0.0537 eV
  Delta = 6.0 eV: sigma electron 0.0314 eV, sigma hole 0.0284 eV
TlH: H 1s level d = -2.0 eV, coupling beta = -2.0 eV
  gap R = 4.4721 eV, Delta = 3.2361 eV, p weight w = 0.2764
  atomic stabilisation A = 0.6000 eV
  root g = 0.01701 eV
  molecular net gain 2g = 0.03403 eV
  spin-orbit expectation value = -0.07180 eV
  sigma-pi promotion energy = 0.03777 eV
  pi weight in the bonding spinor = 0.00578
  loss of bond energy, exact = 0.56597 eV = 54.61 kJ/mol
  loss, two-level bound = 0.56630 eV
  loss, third-order series = 0.56640 eV
  fraction of A lost = 0.9433
  zeta = 0.3 eV: loss = 0.2919 eV
  zeta = 0.6 eV: loss = 0.5660 eV
  zeta = 1.2 eV: loss = 1.0468 eV
HI: H 1s level d = 0.0 eV, coupling beta = -2.0 eV
  gap R = 4.0000 eV, Delta = 2.0000 eV, p weight w = 0.5000
  atomic stabilisation A = 0.3000 eV
  root g = 0.03885 eV
  molecular net gain 2g = 0.07770 eV
  spin-orbit expectation value = -0.14440 eV
  sigma-pi promotion energy = 0.06670 eV
  pi weight in the antibonding spinor = 0.01649
  loss of bond energy, exact = 0.22230 eV = 21.45 kJ/mol
  loss, two-level bound = 0.22303 eV
  loss, third-order series = 0.22350 eV
  fraction of A lost = 0.7410
  zeta = 0.3 eV: loss = 0.1291 eV
  zeta = 0.6 eV: loss = 0.2223 eV
  zeta = 1.2 eV: loss = 0.3282 eV
done: every assertion held
```
